# Radial Oxide Etching under a Plate: Return to the Reaction-Limited Speed

## Result

An oxide disc of radius $R$ fills the gap between an impermeable plate and an inert floor. Hydrofluoric acid enters at the rim and etches the side wall inward, leaving a pillar of radius $s(t)$. Let $v_0$ be the speed the wall would have if the acid there were as concentrated as at the rim. With a first-order wall reaction and quasi-steady diffusion, the front speed $v=-ds/dt$ is

$$\frac{v}{v_0}=\frac{1}{1+\mathrm{Da}\,\sigma\ln(1/\sigma)},\qquad \sigma=\frac sR,\quad \mathrm{Da}=\frac{kR}{D}. \tag{1}$$

Here $k$ is the rate constant of the wall reaction (a velocity) and $D$ the diffusivity of HF. The speed starts at $v_0$, is least at $s=R/e$, and returns to $v_0$ as $s\to0$.

Two conditions belong to this statement. First, $k$ must be finite, however strongly diffusion slows the etch; for infinite $k$ there is no finite $v_0$ to return to. Secondly, the return is complete only in the limit of small $\varepsilon=c_0/(\nu N)$, where $c_0$ is the HF concentration at the rim, $N$ the molar density of the oxide and $\nu$ the number of HF consumed per oxide unit. At finite $\varepsilon$ the final speed falls short of $v_0$ by the fraction $\varepsilon\,\mathrm{Da}^2/4$, to leading order in $\varepsilon$.

## The model

The acid meets the wall at concentration $c_s$ and is consumed at the rate $kc_s$ per unit area. Removing a thickness $v\,dt$ of oxide uses $\nu N v\,dt$ of HF per unit area, so

$$v=\frac{kc_s}{\nu N},\qquad v_0=\frac{kc_0}{\nu N}=\varepsilon k. \tag{2}$$

For silica, $\mathrm{SiO_2+6HF\to H_2SiF_6+2H_2O}$ gives $\nu=6$.

Plate and floor pass no acid, the wall is vertical, and the rim is held at $c_0$ over the whole gap height $h$. Nothing in the problem then depends on height, so $c=c(r,t)$ and $h$ drops out.

I assume that liquid drawn in from the rim replaces the volume of the dissolved oxide. Its speed $u$ is taken as uniform over the height. The real flow is slower near plate and floor, but diffusion across the gap evens out the effect on $c$, since $v_0h/D\ll1$. Incompressible radial flow has $ru$ independent of $r$, and at the wall the liquid must follow the front, $u(s)=-v$. Hence $u=-sv/r$, and

$$\frac{\partial c}{\partial t}+u\frac{\partial c}{\partial r}=\frac Dr\frac{\partial}{\partial r}\left(r\frac{\partial c}{\partial r}\right),\qquad c(R,t)=c_0. \tag{3}$$

The outward flux is $-D\,\partial c/\partial r+uc$. The supply to the wall is the inward flux relative to the wall, which itself moves at $-v$:

$$D\frac{\partial c}{\partial r}-uc_s-vc_s=D\frac{\partial c}{\partial r}\quad\text{at } r=s,$$

because $u(s)=-v$. The balance at the wall is therefore

$$D\left.\frac{\partial c}{\partial r}\right|_{s}=kc_s. \tag{4}$$

## First derivation: steady diffusion at each pillar radius

**When the field is steady.** The pillar changes appreciably in the time $s/v$, while diffusion across the gap takes about $R^2/D$. The storage term in (3), compared with the diffusion term, is of order

$$\frac{R^2/D}{s/v}\le\frac{v_0R^2}{Ds}=\frac{\varepsilon\,\mathrm{Da}}{\sigma}.$$

The flow term, compared with diffusion, is of order $sv/D\le\varepsilon\,\mathrm{Da}\,\sigma$. At a fixed pillar radius both vanish as $\varepsilon\to0$.

**Solution.** What remains of (3) says that $r\,\partial c/\partial r$ is constant. Its value at the wall follows from (4):

$$r\frac{\partial c}{\partial r}=\frac{ks}{D}c_s\quad\Rightarrow\quad c(r)=c_s+\frac{ks}{D}c_s\ln\frac rs.$$

Setting $c(R)=c_0$ gives

$$c_0=c_s\left(1+\frac{ks}{D}\ln\frac Rs\right). \tag{5}$$

By (2), $v/v_0=c_s/c_0$. With $ks/D=\mathrm{Da}\,\sigma$ this is (1).

**The limit.** Put $L=\ln(1/\sigma)$, so that $\sigma\ln(1/\sigma)=Le^{-L}$. Since $e^L>L^2/2$ for $L>0$, we have $Le^{-L}<2/L$, which tends to zero as $L\to\infty$. So $v\to v_0$.

Two factors compete here. The diffusion resistance between rim and pillar grows without bound, but only as $\ln(R/s)$. The demand for acid is proportional to the pillar's perimeter and falls as $s$. The concentration drop is their product, and the perimeter wins.

**The slowest point.** The derivative of $\sigma\ln(1/\sigma)$ is $\ln(1/\sigma)-1$. It is positive for $\sigma<1/e$ and negative for $\sigma>1/e$, so the drop is greatest at $\sigma=1/e$, where $\sigma\ln(1/\sigma)=1/e$:

$$v_{\min}=\frac{v_0}{1+\mathrm{Da}/e}. \tag{6}$$

**A strip for comparison.** Let a strip of length $R$ be etched from one edge, with its far end closed. The remaining length is $\sigma R$ and the front keeps its width. The steady gradient is uniform, so $D(c_0-c_s)/[R(1-\sigma)]=kc_s$ and

$$\frac{v}{v_0}=\frac1{1+\mathrm{Da}(1-\sigma)}.$$

This falls all the way to $1/(1+\mathrm{Da})$. The return in the disc thus comes from the shrinking perimeter.

**Infinitely fast reaction.** If $k\to\infty$ at fixed $s<R$, the 1 in (5) is negligible, and (2) gives

$$v=\frac{Dc_0}{\nu N\,s\ln(R/s)}.$$

This supply-limited speed diverges as $s\to0$. With finite $k$ the wall reaction caps the speed at $v_0$, and the cap takes over once $\mathrm{Da}\,\sigma\ln(1/\sigma)$ falls below about 1.

**Etch time.** From $dt=-ds/v$ and (1),

$$t(s)=\frac1{v_0}\int_s^R\left(1+\frac{k}{D}s'\ln\frac R{s'}\right)ds'.$$

Integration by parts gives $\int s'\ln(R/s')\,ds'=\tfrac12s'^2\ln(R/s')+\tfrac14s'^2$. Between the limits,

$$t(s)=\frac{R-s}{v_0}+\frac{k}{Dv_0}\left[\frac{R^2-s^2}{4}-\frac{s^2}{2}\ln\frac Rs\right],$$

and as $s\to0$ the total is

$$T=\frac R{v_0}\left(1+\frac{\mathrm{Da}}4\right). \tag{7}$$

**Other kinetics.** Let the wall speed be $v_0f(x)$ with $x=c_s/c_0$, where $f$ increases from $f(0)=0$ to $f(1)=1$. The steps that led to (5) now give

$$1-x=\mathrm{Da}\,\sigma\ln(1/\sigma)\,f(x)\le\mathrm{Da}\,\sigma\ln(1/\sigma).$$

The right side vanishes with $\sigma$, so $x\to1$ and, for continuous $f$, $v\to v_0$. The return does not depend on first-order kinetics.

## Second derivation: adding up the history of the sink

The first derivation needs $\sigma\gg\varepsilon\,\mathrm{Da}$, and the last stage of etching violates this for any finite $\varepsilon$. The second follows the acid missing from the gap, $w=c_0-c$, and keeps the time dependence.

**A full disc with a ring sink.** Imagine the pillar replaced by liquid that obeys the diffusion equation and matches $c_s$ at $r=s$. The wall becomes a ring that removes, per unit height and time,

$$q=2\pi s\,kc_s. \tag{8}$$

The imagined liquid must itself exchange about $\pi s^2\,|dc_s/dt|$ through the ring. Compared with $q$, and using $v/(kc_s)=\varepsilon/c_0$, this is

$$\frac{s}{2kc_s}\left|\frac{dc_s}{dt}\right|=\frac{\varepsilon}{2}\,\frac{s}{c_0}\left|\frac{dc_s}{ds}\right|,$$

which is at most of relative order $\varepsilon\,\mathrm{Da}$, because by (1) the factor $(s/c_0)\,|dc_s/ds|$ never exceeds $\mathrm{Da}$. I drop this exchange, together with the flow term, which is of relative order $\varepsilon\,\mathrm{Da}\,\sigma$.

Let $G(r,r';\tau)$ be the diffusion kernel of the disc, with $G=0$ at the rim: the concentration at $r$, a time $\tau$ after unit amount per unit height was released on a ring of radius $r'$. Since $w$ starts at zero and vanishes at the rim,

$$w(r,t)=\int_0^t q(t')\,G\big(r,s(t');t-t'\big)\,dt'. \tag{9}$$

**The speed law again.** Fix $\sigma$ and let $\varepsilon\to0$. During the time $R^2/D$ over which $G$ decays, $q$ and $s$ hardly change, and $q$ leaves the integral. The function $g(r,s)=\int_0^\infty G\,d\tau$ is the steady response to a unit ring source. It is uniform inside the ring. Outside, the outward flow is $-2\pi rD\,\partial g/\partial r=1$, and $g(R,s)=0$. So

$$g(r,s)=\frac1{2\pi D}\ln\frac{R}{\max(r,s)}. \tag{10}$$

At the wall, $c_0-c_s=q\,g(s,s)=(ks/D)\,c_s\ln(R/s)$. This is (5), and hence (1).

**The end of the etch.** Now keep $\varepsilon$ finite and let the pillar vanish at time $T$. Let $\tau=T-t'$ be the time left. Since $c_s\le c_0$, the speed never exceeds $v_0$, so the pillar radius obeys $s\le v_0\tau$. By (8),

$$q\le2\pi kc_0v_0\,\tau.$$

The kernel for a release at the centre decreases outward, so $G(0,s;\tau)\le G(0,0;\tau)$. Equation (9) at the centre then gives

$$w(0,T)\le2\pi kc_0v_0\int_0^\infty\tau\,G(0,0;\tau)\,d\tau. \tag{11}$$

To find the integral, split the diffusion over $\tau$ at an intermediate time $\tau'$:

$$G(0,0;\tau)=\int G(0,r;\tau')\,G(r,0;\tau-\tau')\,2\pi r\,dr.$$

The left side does not depend on $\tau'$, so integrating over $\tau'$ from 0 to $\tau$ produces $\tau\,G(0,0;\tau)$. Integrating next over $\tau$ lets the two durations $\tau'$ and $\tau-\tau'$ run independently from 0 to $\infty$, and each kernel becomes $g(r,0)$:

$$\int_0^\infty\tau G(0,0;\tau)\,d\tau=\int_0^R g(r,0)^2\,2\pi r\,dr=\frac{R^2}{2\pi D^2}\int_0^1x\ln^2x\,dx.$$

With $x=e^{-L}$ the last integral is $\int_0^\infty L^2e^{-2L}dL=2/2^3=1/4$. The moment is therefore $R^2/(8\pi D^2)$, and (11) becomes

$$\frac{w(0,T)}{c_0}\le\frac{kv_0R^2}{4D^2}=\frac{\varepsilon\,\mathrm{Da}^2}4, \tag{12}$$

where $v_0=\varepsilon k$ was used. At fixed $\mathrm{Da}$ the right side vanishes with $\varepsilon$. The acid at the vanishing pillar then has the rim concentration, and $v\to v_0$.

**From bound to estimate.** For small $\varepsilon$ the inequalities become equalities to leading order. The times that matter are $\tau\sim R^2/D$, when $\sigma\sim\varepsilon\,\mathrm{Da}$. The depletion at the wall is then of order $\varepsilon\,\mathrm{Da}^2\ln[1/(\varepsilon\,\mathrm{Da})]$, which is small, so $c_s\approx c_0$ and $s\approx v_0\tau$. The ring is also small compared with the diffusion length, since $s^2/(D\tau)\sim(\varepsilon\,\mathrm{Da})^2$. Hence

$$\frac{v(s\to0)}{v_0}\simeq1-\frac{\varepsilon\,\mathrm{Da}^2}{4}. \tag{13}$$

For the kinetics $f$ the sink is the same to this order, because $f(1)=1$, and so is the missing concentration. The speed responds as $f(1-\delta)\simeq1-f'(1)\,\delta$, so its deficit is multiplied by $f'(1)$, which is 2 for quadratic kinetics.

Equation (13) was tested against a numerical solution of (3) and (4) that keeps storage, inflow and the moving wall, at $\mathrm{Da}=2.929$. The deficit was read at $\sigma=10^{-7}$. Divided by $\varepsilon\,\mathrm{Da}^2/4$, it was 0.972 at $\varepsilon=10^{-3}$ and 1.000 at $\varepsilon=2.5\times10^{-4}$. A small part of this is the drop in (1) that still remains at that radius, $\mathrm{Da}\,\sigma\ln(1/\sigma)=4.7\times10^{-6}$. It contributes 0.002 and 0.009 to the two ratios, so their limits for $s\to0$ are about 0.97 and 0.99. With quadratic kinetics the ratio at the smaller $\varepsilon$ was 1.98, or about 1.96 once the remaining drop, there twice as large, is removed.

## What each derivation assumes

Both take a vertical wall, a uniform gap, a rim held at $c_0$ and constant $D$. They differ in the order of two limits.

The first lets $\varepsilon\to0$ at fixed pillar radius, and then shrinks the pillar. It gives the whole speed curve, the slowest point and the etch time, and it handles general kinetics with little effort. Its weakness lies at the very place the result concerns: it treats the field as relaxed when the pillar has less time left than diffusion needs.

The second lets the pillar vanish at finite $\varepsilon$, and then takes $\varepsilon\to0$. It needs no relaxed field at the end, but it drops corrections of relative order $\varepsilon\,\mathrm{Da}$ in the sink. It shows that the two limits may be exchanged at fixed $\mathrm{Da}$, and it gives the size of the error when $\varepsilon$ is finite.

They also show what must be small. Strong slowing needs $\mathrm{Da}>e$, so that diffusion takes more than half of the speed at the slowest point. By (12), $\varepsilon\,\mathrm{Da}^2\ll4$ is enough for a nearly full return; outside that range (13) overstates the deficit, and the return is partial rather than lost. Both conditions can hold only if $\varepsilon$ is well below $4/e^2\approx0.5$, that is, if the acid is dilute compared with what the oxide consumes.

## Worked example

Take $R=2000$ µm, $h=2$ µm, $c_0=5$ mol/L, $v_0=3$ µm/min $=0.0500$ µm/s and $D=1500$ µm²/s, with the density and stoichiometry of silica. Then $N=2200/60.08=36.62$ mol/L and

$$\varepsilon=\frac{5}{6\times36.62}=0.0228,\qquad k=\frac{0.0500}{0.02276}=2.20\ \text{µm/s},$$

$$\mathrm{Da}=\frac{2.197\times2000}{1500}=2.93.$$

The slowest point is at $s=2000/e=736$ µm, where (6) gives $3/(1+2.929/2.718)=1.44$ µm/min. The acid at the wall is then at 2.41 mol/L. The etch takes $11.11\times(1+2.929/4)=19.2$ h by (7), against 11.1 h without any diffusion drop.

The ratio $v/v_0$ during the etch is:

| $s$ (µm) | Eq. (1) | full solution | strip |
|---:|---:|---:|---:|
| 1800 | 0.783 | 0.783 | 0.773 |
| 736 | 0.481 | 0.481 | 0.351 |
| 200 | 0.597 | 0.592 | 0.275 |
| 20 | 0.881 | 0.857 | 0.256 |
| 2 | 0.980 | 0.947 | 0.255 |
| 0.02 | 1.000 | 0.964 | 0.254 |

In the strip column $s$ is the remaining length. The recovery comes late: by (1), 90% of $v_0$ is regained at $s=15.6$ µm and 95% at 6.2 µm. The slope explains this. For small $\sigma$ the deficit is $\mathrm{Da}\,\sigma\ln(1/\sigma)$, which changes ever more steeply as $\sigma\to0$. At the example's own $\varepsilon$ the recovery is later still: the full solution has not quite reached 95% at $s=2$ µm.

At the last radius in the table the full solution has reached $0.964\,v_0$, or 2.89 µm/min. Equation (13) predicts a deficit of $0.1953/4=4.9\%$ of $v_0$, and the computed one is 3.6% at that radius, or 3.5% once the drop of 0.03% that (1) still gives there is removed. The estimate is too large, as (12) leads one to expect: the wall was weaker as a sink than assumed, because $c_s$ was below $c_0$ in the preceding hour. This lowered the rate per unit area and, through the slower front, kept the radius below $v_0\tau$. The first derivation should fail near $\sigma=\varepsilon\,\mathrm{Da}=0.067$, or $s\approx130$ µm, and the two columns do separate around there. The etch time hardly notices: 19.3 h in the full solution.

For a plate ten times larger, with the acid, the oxide and $D$ held fixed, $\mathrm{Da}=29.3$ and $\varepsilon\,\mathrm{Da}^2=19.5$. The condition for a full return is violated. Equation (1) would give $0.997\,v_0$ at the last radius computed, $\sigma=10^{-5}$, but the full solution reaches only $0.67\,v_0$.

## Beside a real release etch

The numbers are illustrative, chosen with the freeing of a large plate in mind, where a fast-etching doped oxide is dissolved in HF. The etch rate of such glass depends strongly on doping and heat treatment, so $v_0$ must be measured for the film at hand. The value of $D$ is also only a rough one. A plate 4 mm across without openings gives the acid a long path, which etch holes through the plate would shorten. With the same $k$ and $D$, a disc of radius 20 µm has $\mathrm{Da}=0.029$, and its slowest speed is only about 1% below $v_0$.

First-order kinetics is open to doubt, since several fluoride species can attack the oxide. If the rate were quadratic, with the same $v_0$, the full solution gives $0.37\,v_0$ at $s=R/e$ instead of 0.48, and a final speed of $0.94\,v_0$ instead of 0.96. The speed at $s=R/e$ is lower by about a quarter, and the return remains.

The rim is a smaller matter. Suppose the acid outside must cross an unstirred layer $\delta=100$ µm thick, spreading through a right angle from the gap mouth. Per unit length of rim this resistance is roughly $\ln(\delta/h)/(\tfrac{\pi}{2}D)$. A length $\ell$ of gap has resistance $\ell/(hD)$, so the layer acts as an extra length $\ell\approx(2h/\pi)\ln(\delta/h)=5.0$ µm. The bending of the diffusion paths at the gap mouth, which this estimate leaves out, adds about 1 µm. The extra length adds $\ell/R$ to $\ln(1/\sigma)$ in (1) and lowers the slowest speed by less than 0.2%. Its effect also vanishes with $\sigma$.

Dissolved product collects at the wall. Each product unit replaces six HF, so if it diffuses as fast as HF, its concentration at the slowest point is $(5-2.41)/6=0.43$ mol/L. The model does not say how this changes the reaction. In quasi-steady diffusion the build-up is proportional to $c_0-c_s$, and it too disappears as the pillar vanishes.

The last rows of the table are mathematical limits. A pillar narrower than the 2 µm gap height stays a cylinder only if its wall is vertical and smooth, and a real one may taper or break before then. The remaining values are in the numerical output.

## Numbers as computed

```
plate radius R = 2000 um, gap height = 2 um
HF diffusivity D = 1500 um^2/s, rim HF c0 = 5.0 mol/L
oxide density = 2.2 g/cm^3, molar mass = 60.08 g/mol
oxide molar density N = 36.62 mol/L, HF per oxide unit = 6
reaction-limited speed v0 = 3.00 um/min = 0.0500 um/s
eps = c0/(nu N) = 0.02276 (no unit)
wall rate constant k = 2.197 um/s
Da = k R/D = 2.929, eps*Da^2 = 0.1953 (no unit)
pillar radius (um) | v/v0 quasi-steady | v/v0 full | v/v0 strip
   1800.000 | 0.7826 | 0.7829 | 0.7734
   1400.000 | 0.5776 | 0.5781 | 0.5322
   1000.000 | 0.4962 | 0.4965 | 0.4057
    735.759 | 0.4813 | 0.4810 | 0.3507
    400.000 | 0.5147 | 0.5127 | 0.2991
    200.000 | 0.5972 | 0.5919 | 0.2750
     60.000 | 0.7644 | 0.7494 | 0.2603
     20.000 | 0.8811 | 0.8567 | 0.2564
      2.000 | 0.9802 | 0.9466 | 0.2547
      0.020 | 0.9997 | 0.9644 | 0.2545
slowest point, quasi-steady: s = R/e = 735.8 um
slowest speed, quasi-steady = 1.444 um/min
HF at the front there = 2.407 mol/L
final speed, full solution = 2.893 um/min
etch time without diffusion drop = 11.11 h
etch time, quasi-steady = 19.25 h
etch time, full solution = 19.29 h
diffusion time R^2/D = 0.741 h
quasi-steady speed regains 90% of v0 at s = 15.64 um
quasi-steady speed regains 95% of v0 at s = 6.23 um
memory deficit, leading formula eps*Da^2/4 = 4.88 %
memory deficit, full solution = 3.56 %
deficit/(eps Da^2/4) at eps=1e-3: 0.9719
deficit/(eps Da^2/4) at eps=2.5e-4: 0.9997
same ratio, quadratic kinetics, eps=2.5e-4: 1.9811
quadratic kinetics, full: v/v0 at R/e = 0.3661
quadratic kinetics, full: final v/v0 = 0.9416
plate of radius 20 mm: Da = 29.29, eps*Da^2 = 19.53
  final v/v0: full = 0.6709, quasi-steady = 0.9966
unstirred layer outside rim = 100 um
rim spreading resistance as extra length = 4.98 um
  it lowers the slowest speed by 0.129 %
dissolved product at front, slowest point, equal D = 0.432 mol/L
```
